# Inverse band mass from a projected Sternheimer equation, tested in a cosine potential: verification in Python

```python
"""
Result under test: for a nondegenerate band of H_k = (p + hbar k)^2/2m0 + V,
    m0/m* = 1 + 2 <u|w|x> / (hbar^2/m0),   w = dH/dk,
where x solves the projected Sternheimer equation
    Q (H - E) Q x = -Q w u,   <u|x> = 0,   Q = 1 - |u><u|.
u: periodic orbital, E: its energy, x: its k-derivative (parallel gauge).
Potential: V(x) = V0 cos(G x), G = 2 pi / a.  Working units: eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import mathieu_a, mathieu_b

period = 0.28            # nm
amplitude = 1.4          # eV
G = 2 * np.pi / period   # 1/nm
hb2m = const.hbar**2 / const.m_e / const.e * 1e18   # hbar^2/m0 in eV nm^2
k_edge = G / 2
E_B = 0.5 * hb2m * k_edge**2
NMAX = 8


def waves(nmax=NMAX):
    return np.arange(-nmax, nmax + 1)


def states(k, V0=amplitude, nmax=NMAX):
    """All energies and orbitals by dense diagonalization."""
    n = waves(nmax)
    H = np.diag(0.5 * hb2m * (k + n * G)**2)
    H += 0.5 * V0 * (np.eye(len(n), k=1) + np.eye(len(n), k=-1))
    return np.linalg.eigh(H)


def sum_over_states(k, band, V0=amplitude, nmax=NMAX):
    """Contribution of each other state to m0/m*, without the bare 1."""
    E, U = states(k, V0, nmax)
    w = hb2m * (k + waves(nmax) * G)
    elements = U.T @ (w * U[:, band])
    terms = np.zeros(len(E))
    for m in range(len(E)):
        if m != band:
            terms[m] = 2 * elements[m]**2 / (E[band] - E[m]) / hb2m
    return terms


def apply_H(k, c):
    """H on plane-wave coefficients; potential applied on a real-space grid."""
    n, grid = waves(), 64
    box = np.zeros(grid, complex)
    box[n % grid] = c
    V = amplitude * np.cos(2 * np.pi * np.arange(grid) / grid)
    product = np.fft.fft(V * np.fft.ifft(box))
    # the even real potential keeps the coefficients real
    return 0.5 * hb2m * (k + n * G)**2 * c + product[n % grid].real


def sternheimer(k, band):
    """Minimum-residual Krylov solution using only the target orbital."""
    E, U = states(k)
    energy, u = E[band], U[:, band]
    w = hb2m * (k + waves() * G)
    slope = u @ (w * u)

    def project(v):
        return v - u * (u @ v)

    def operator(v):
        v = project(v)
        return project(apply_H(k, v) - energy * v)

    def linear(x):
        return 1 + 2 * (u @ (w * x)) / hb2m

    def stationary(x):
        return 1 + (2 * x @ operator(x) + 4 * x @ (w * u)) / hb2m

    rhs = -project(w * u)
    basis, images, history = [rhs / np.linalg.norm(rhs)], [], []
    for step in range(len(u) - 1):
        images.append(operator(basis[-1]))
        A = np.array(images).T
        y = np.linalg.lstsq(A, rhs, rcond=None)[0]
        x = project(np.array(basis).T @ y)
        residual = np.linalg.norm(operator(x) - rhs) / np.linalg.norm(rhs)
        history.append((residual, linear(x), stationary(x)))
        if residual < 1e-11:
            break
        new = images[-1].copy()
        for repeat in range(2):
            for b in basis:
                new -= b * (b @ new)
        basis.append(new / np.linalg.norm(new))
    assert residual < 1e-9
    return dict(x=x, u=u, E=energy, slope=slope, inv=linear(x),
                history=history, linear=linear, stationary=stationary,
                operator=operator, project=project)


def band_differences(k, band, h=0.02):
    """Slope and m0/m* from five-point differences of the energy."""
    e = [states(k + j * h)[0][band] for j in (-2, -1, 0, 1, 2)]
    slope = (e[0] - 8 * e[1] + 8 * e[3] - e[4]) / (12 * h)
    curve = (-e[0] + 16 * e[1] - 30 * e[2] + 16 * e[3] - e[4]) / (12 * h**2)
    return slope, curve / hb2m


def orbital_difference(k, band, u, h=1e-3):
    """k-derivative of the orbital with its overlap with u held at one."""
    plus, minus = (states(k + s * h)[1][:, band] for s in (1, -1))
    return (plus / (u @ plus) - minus / (u @ minus)) / (2 * h)


# Sternheimer against complete sum, band differences, orbital differences
points = [(f * G, b) for f in (0.10, 0.25, 0.40) for b in (0, 1, 2)]
points += [(k_edge, 0), (k_edge, 1), (0.45 * G, 1)]
worst_sum = worst_fd = worst_orbital = 0.0
for k, band in points:
    s = sternheimer(k, band)
    total = 1 + sum_over_states(k, band).sum()
    slope_fd, inv_fd = band_differences(k, band)
    scale = max(1.0, abs(total))
    worst_sum = max(worst_sum, abs(s["inv"] - total) / scale)
    worst_fd = max(worst_fd, abs(s["inv"] - inv_fd) / scale)
    dx = np.linalg.norm(s["x"] - orbital_difference(k, band, s["u"]))
    worst_orbital = max(worst_orbital, dx)
    assert abs(slope_fd - s["slope"]) < 1e-5
assert worst_sum < 1e-8
assert worst_fd < 2e-6        # truncation error of the stencil at the edge
assert worst_orbital < 1e-5   # truncation error of the central difference

# edge energies against Mathieu characteristic values
edge = sternheimer(k_edge, 1)
E_all = states(k_edge)[0]
gap = E_all[1] - E_all[0]
q = amplitude / (2 * E_B)
assert abs(E_all[1] - E_B * mathieu_a(1, q)) < 1e-8
assert abs(E_all[0] - E_B * mathieu_b(1, q)) < 1e-8

# basis convergence and the two-wave limit
terms = sum_over_states(k_edge, 1)
inv_sum = 1 + terms.sum()
inv_large = 1 + sum_over_states(k_edge, 1, nmax=16).sum()
assert abs(inv_large - inv_sum) < 1e-8
two_wave = 1 + 4 * E_B / gap
assert abs(two_wave / inv_sum - 1) < 0.01

# solvability: without subtracting the slope the residual cannot vanish
k_side = 0.45 * G
side = sternheimer(k_side, 1)
E_side, U_side = states(k_side)
H_shift = (U_side * (E_side - E_side[1])) @ U_side.T
raw = -hb2m * (k_side + waves() * G) * side["u"]
best = np.linalg.lstsq(H_shift, raw, rcond=1e-12)[0]
raw_residual = np.linalg.norm(H_shift @ best - raw)
assert abs(raw_residual - abs(side["slope"])) < 1e-8

# stationary form: quadratic error under a perturbed derivative
trial = edge["project"](np.cos(1 + waves()) * np.exp(-waves()**2 / 4))
trial *= np.linalg.norm(edge["x"]) / np.linalg.norm(trial)
x_bad = edge["x"] + 0.01 * trial
err_linear = edge["linear"](x_bad) - edge["inv"]
err_stat = edge["stationary"](x_bad) - edge["inv"]
err_stat_small = edge["stationary"](edge["x"] + 0.001 * trial) - edge["inv"]
assert abs(err_stat / err_stat_small - 100) < 1


# neglected effects
def momentum_mass(kappa):
    """hbar kappa / velocity in units of m0, kappa measured from the edge."""
    k = k_edge + kappa
    u = states(k)[1][:, 1]
    return hb2m * kappa / (u @ (hb2m * (k + waves() * G) * u))


def energy_above(kappa):
    return states(k_edge + kappa)[0][1] - E_all[1]


mass = 1 / edge["inv"]
assert abs(momentum_mass(1e-3) / mass - 1) < 1e-4
kT = const.k * 300 / const.e
kappa_T = brentq(lambda z: energy_above(z) - kT, 1e-4, 1.0)
density = 1e18                                     # cm^-3
k_F = (3 * np.pi**2 * density * 1e-21)**(1 / 3)    # 1/nm
gap_change = 0.1                                   # eV, rough
mass_wide = 1 / (1 + sum_over_states(k_edge, 1, amplitude + gap_change).sum())

split = 0.3                                        # eV, rough
H_valence = split / 3 * np.array([[-1, 2**0.5], [2**0.5, 0]])
top = np.linalg.eigvalsh(H_valence)[-1]
resolvent = np.linalg.inv((top + gap) * np.eye(2) - H_valence)[1, 1]
assert abs(resolvent - (2 / gap + 1 / (gap + split)) / 3) < 1e-12
mass_so = 1 / (edge["inv"] - terms[0] + terms[0] * gap * resolvent)
mass_dos = mass**(1 / 3)     # two transverse masses equal to m0

half_slope = 0.5 * hb2m * G  # eV nm


def tunnel_exponent(eF):
    return np.pi * gap**2 / (4 * half_slope * eF)


def swept_probability(eF, steps=4000):
    """Sweep k from 0 to G; return the population outside the lowest band."""
    dk = G / steps
    c = states(0.0, nmax=3)[1][:, 0].astype(complex)
    for j in range(steps):
        E, U = states((j + 0.5) * dk, nmax=3)
        c = U @ (np.exp(-1j * E * dk / eF) * (U.T @ c))
    return 1 - abs(states(G, nmax=3)[1][:, 0] @ c)**2


sweeps = []
for eF in (0.6, 0.9):        # eV/nm
    direct, law = swept_probability(eF), np.exp(-tunnel_exponent(eF))
    assert abs(direct / law - 1) < 0.02   # other plane waves, finite sweep
    sweeps.append((eF, direct, law))
field = 0.4                  # MV/cm; 1 MV/cm = 0.1 V/nm
exponent = tunnel_exponent(0.1 * field)

print(f"period a = {period:.2f} nm, amplitude V0 = {amplitude:.2f} eV")
print(f"G = {G:.4f} 1/nm, edge k = {k_edge:.4f} 1/nm")
print(f"hbar^2/m0 = {hb2m:.6f} eV nm^2")
print(f"E_B = {E_B:.4f} eV, Mathieu q = {q:.5f}")
print(f"plane waves: {len(waves())}")
print(f"lower edge energy = {E_all[0]:.5f} eV")
print(f"upper edge energy = {E_all[1]:.5f} eV")
print(f"gap = {gap:.5f} eV")
print("EDGE, second band: step, relative residual, m0/m* linear, stationary")
for i, (r, lin, stat) in enumerate(edge["history"]):
    if i < 4 or i == len(edge["history"]) - 1:
        print(f"  {i + 1:2d}  {r:.1e}  {lin:.7f}  {stat:.7f}")
print(f"norm of orbital derivative = {np.linalg.norm(edge['x']):.5f} nm")
print(f"m0/m* Sternheimer = {edge['inv']:.7f}")
print(f"m0/m* complete sum = {inv_sum:.7f}")
print(f"m0/m* energy differences = {band_differences(k_edge, 1)[1]:.6f}")
print(f"part from lowest band = {terms[0]:.6f}")
print(f"part from all higher bands = {terms[2:].sum():.6f}")
print(f"two-wave estimate of m0/m* = {two_wave:.5f}")
print(f"E'' = {edge['inv'] * hb2m:.6f} eV nm^2")
print(f"m* = {mass:.6f} m0 = {mass * const.m_e:.4e} kg")
print(f"lowest band at edge: m0/m* = {sternheimer(k_edge, 0)['inv']:.5f}")
print(f"k = 0.45 G, second band: slope E' = {side['slope']:.5f} eV nm")
print(f"  m0/m* Sternheimer = {side['inv']:.7f}")
print(f"  m0/m* sum = {1 + sum_over_states(k_side, 1).sum():.7f}")
print(f"  residual without slope term = {raw_residual:.5f} eV nm")
print(f"largest relative gap to sum, {len(points)} cases = {worst_sum:.1e}")
print(f"largest relative gap to differences = {worst_fd:.1e}")
print(f"largest orbital-derivative gap = {worst_orbital:.1e} nm")
print(f"1% error in x: m0/m* error linear = {err_linear:.2e}")
print(f"1% error in x: m0/m* error stationary = {err_stat:.2e}")
print("NEGLECTED EFFECTS (mass = hbar kappa/velocity off the edge)")
print(f"kT at 300 K = {kT:.5f} eV, kappa = {kappa_T:.4f} 1/nm")
print(f"  mass there = {momentum_mass(kappa_T):.5f} m0")
print(f"density {density:.0e} cm^-3: k_F = {k_F:.4f} 1/nm")
print(f"  Fermi energy = {energy_above(k_F):.4f} eV")
print(f"  mass there = {momentum_mass(k_F):.5f} m0")
print(f"V0 larger by {gap_change:.1f} eV: m* = {mass_wide:.5f} m0")
print(f"spin-orbit splitting {split:.1f} eV: m* = {mass_so:.5f} m0")
print(f"transverse mass m0: DOS mass of second band alone = {mass_dos:.4f} m0")
for eF, direct, law in sweeps:
    print(f"sweep at {10 * eF:.0f} MV/cm: P = {direct:.5f}, law {law:.5f}")
print(f"at {field:.1f} MV/cm: exponent = {exponent:.2f}, "
      f"P = {np.exp(-exponent):.1e}")
print("PASS")
```

It prints:

```
period a = 0.28 nm, amplitude V0 = 1.40 eV
G = 22.4399 1/nm, edge k = 11.2200 1/nm
hbar^2/m0 = 0.076200 eV nm^2
E_B = 4.7963 eV, Mathieu q = 0.14595
plane waves: 17
lower edge energy = 4.08376 eV
upper edge energy = 5.48330 eV
gap = 1.39953 eV
EDGE, second band: step, relative residual, m0/m* linear, stationary
   1  7.4e-01  7.4933220  11.0415095
   2  1.9e-02  14.7209104  14.7258596
   3  1.2e-04  14.7257982  14.7257983
   4  3.6e-07  14.7257983  14.7257983
   7  4.5e-13  14.7257983  14.7257983
norm of orbital derivative = 0.61129 nm
m0/m* Sternheimer = 14.7257983
m0/m* complete sum = 14.7257983
m0/m* energy differences = 14.725796
part from lowest band = 13.726526
part from all higher bands = -0.000728
two-wave estimate of m0/m* = 14.70828
E'' = 1.122101 eV nm^2
m* = 0.067908 m0 = 6.1860e-32 kg
lowest band at edge: m0/m* = -12.72713
k = 0.45 G, second band: slope E' = -0.77677 eV nm
  m0/m* Sternheimer = 3.8054623
  m0/m* sum = 3.8054623
  residual without slope term = 0.77677 eV nm
largest relative gap to sum, 12 cases = 7.6e-14
largest relative gap to differences = 1.9e-07
largest orbital-derivative gap = 2.3e-07 nm
1% error in x: m0/m* error linear = -3.65e-02
1% error in x: m0/m* error stationary = 7.01e-02
NEGLECTED EFFECTS (mass = hbar kappa/velocity off the edge)
kT at 300 K = 0.02585 eV, kappa = 0.2164 1/nm
  mass there = 0.07008 m0
density 1e+18 cm^-3: k_F = 0.3094 1/nm
  Fermi energy = 0.0520 eV
  mass there = 0.07226 m0
V0 larger by 0.1 eV: m* = 0.07239 m0
spin-orbit splitting 0.3 eV: m* = 0.07185 m0
transverse mass m0: DOS mass of second band alone = 0.4080 m0
sweep at 6 MV/cm: P = 0.05002, law 0.04984
sweep at 9 MV/cm: P = 0.13565, law 0.13544
at 0.4 MV/cm: exponent = 44.98, P = 2.9e-20
PASS
```
